# The potential of a discharge layer under beam current

**Lecturer:** A discharge layer is a thin conducting film that carries the charge left by an electron beam to ground. We will find its potential from four premises.

1. The layer is a flat disc of radius $R$, and its potential $V$ does not vary across its thickness. A contact without resistance holds the rim at $V=0$.
2. Conduction is ohmic, with a uniform, isotropic sheet resistance $R_s$. This is the resistance between opposite edges of a square of the film.
3. The support is an insulator, so the absorbed charge leaves through the rim.
4. The beam deposits negative charge at a net rate $I$ that does not depend on the potential. Unless a problem says otherwise, the deposit is uniform over a central spot of radius $a\le R$.

**Student:** Why "net"? I would have put in the current of the beam.

**Lecturer:** The layer has to conduct the charge that it keeps. Electrons that pass through it or are emitted from it are therefore subtracted from those that enter it. We take $I>0$. If more electrons leave than enter, every potential below changes sign, and its magnitude follows with $|I|$ in place of $I$.

**Student:** Then we have negative charge flowing outward and conventional current flowing inward. Which one do the equations follow?

**Lecturer:** They follow the negative charge. Put $U=-V$. Let $\mathbf K$ be the flow of negative charge per unit length of a line drawn in the layer, $s$ the negative charge deposited per unit area and time, and $q$ the negative charge stored per unit area, each counted as positive. In SI units, Ohm's law and charge conservation read

$$\mathbf K=-\frac{\nabla U}{R_s},\qquad \frac{\partial q}{\partial t}+\nabla\cdot\mathbf K=s. \tag{1}$$

The derivatives are taken in the plane of the layer. Problems 1 to 5 concern the steady state, $\partial q/\partial t=0$.

## Problem 1. The current through a circle

**Lecturer:** Find the radial flow $K(r)$ at a distance $r$ from the centre, inside and outside the spot.

### Solution

**Student:** The current $I$ spreads over a circumference $2\pi r$, so $K=I/(2\pi r)$. But that is infinite at the centre.

**Lecturer:** A circle inside the spot does not enclose the whole deposit. Integrate the conservation law over a disc of radius $r$. By the divergence theorem, the outflow $2\pi rK$ equals the enclosed deposit,

$$2\pi rK(r)=I_{\rm enc}(r)=\int_0^r s(r')\,2\pi r'\,dr'. \tag{2}$$

Inside the spot $s=I/(\pi a^2)$, so $I_{\rm enc}=Ir^2/a^2$. Outside it $s=0$ and $I_{\rm enc}=I$. Hence

$$K(r)=\begin{cases}\dfrac{Ir}{2\pi a^2}, & r\le a,\\ \dfrac{I}{2\pi r}, & a\le r\le R.\end{cases} \tag{3}$$

**Student:** So my expression holds outside the spot. Inside, the flow rises from zero at the centre to its largest value, $I/(2\pi a)$, at the edge of the spot, where the two branches meet.

## Problem 2. The drop outside the spot

**Lecturer:** Find $U(r)$ for $a\le r\le R$.

### Solution

**Student:** A current $I$ through a resistance $R_s$ gives $IR_s$. What is left to calculate?

**Lecturer:** The number of squares. A strip of length $\ell$ and width $w$ has resistance $R_s\ell/w$. For radial flow, a thin ring has length $dr$ and width $2\pi r$, so its resistance is $R_s\,dr/(2\pi r)$. The rings are in series, and each one outside the spot carries $I$. Adding their drops from $r$ to the grounded rim gives

$$U(r)=\int_r^R\frac{IR_s}{2\pi r'}\,dr'=\frac{IR_s}{2\pi}\ln\frac Rr. \tag{4}$$

The annulus between spot and rim therefore counts as $\ln(R/a)/(2\pi)$ squares.

**Student:** If the rim is far away, I would send $R$ to infinity and be rid of it.

**Lecturer:** Equation (4) then diverges. Each doubling of the radius adds the same drop, $IR_s\ln 2/(2\pi)$, because the added annulus is twice as long and twice as wide as the one before. A finite steady potential requires ground at a finite distance.

**Student:** I still miss the permittivity. Charge makes the potential, so the dielectric under the layer should enter.

**Lecturer:** In the steady state the two relations (1) combine to

$$\nabla^2U=-R_s\,s,\qquad U=0\ \text{at}\ r=R. \tag{5}$$

The difference of two solutions of (5) is harmonic and vanishes on the rim, so it is zero by the maximum principle. Thus $R_s$, $s$ and $R$ fix the potential in the layer. The dielectric determines how much charge $q$ is stored at that potential, and $q$ has dropped out of (5).

## Problem 3. The drop inside the spot and the centre potential

**Lecturer:** Find $U(r)$ for $r\le a$ and its value $U_0$ at the centre. Check the result against the Joule heat.

### Solution

**Student:** The film is a conductor. Why not treat the spot as an equipotential and stop at $U(a)$?

**Lecturer:** By (3) charge flows inside the spot, and by (1) a flow needs a potential gradient. Integrating $-dU/dr=R_sK$ from $r$ to $a$ gives

$$U(r)-U(a)=\int_r^a\frac{IR_s\,r'}{2\pi a^2}\,dr'=\frac{IR_s}{4\pi}\left(1-\frac{r^2}{a^2}\right).$$

Define the potential scale $U_*=IR_s/(4\pi)$. Equation (4) gives $U(a)=2U_*\ln(R/a)$, so

$$U(r)=U_*\left[1-\frac{r^2}{a^2}+2\ln\frac Ra\right],\qquad r\le a. \tag{6}$$

Both (4) and (6) decrease with $r$, so the magnitude of the potential is largest at the centre:

$$\boxed{\,U_0=|V(0)|=\frac{IR_s}{4\pi}\left[1+2\ln\frac Ra\right]\,} \tag{7}$$

For net absorption of electrons, $V(0)=-U_0$. The first term in the bracket is the drop across the spot, and the second is the drop from the spot to the rim.

**Student:** The first term does not contain $a$. A smaller spot has a stronger field, so how can its drop stay the same?

**Lecturer:** The field rises linearly from zero to $IR_s/(2\pi a)$. Its mean along the radius is $IR_s/(4\pi a)$, and it acts over the length $a$, so the radius cancels. Halving $a$ quadruples the deposit per unit area, yet it raises $U_0$ by the fixed amount $2U_*\ln 2$, all of it through the logarithm.

**Student:** Then let me test the coefficient of that first term. The Joule heat per unit area is $R_sK^2$. With (3), the total is

$$P=\int_0^R R_sK^2\,2\pi r\,dr=\frac{I^2R_s}{8\pi}+\frac{I^2R_s}{2\pi}\ln\frac Ra=IU_*\left[\frac12+2\ln\frac Ra\right]. \tag{8}$$

That is not $IU_0$. I have $1/2$ where you have $1$.

**Lecturer:** The charge is deposited over the whole spot, and each part falls to ground from its own starting potential. The power delivered is $\int sU\,dA$, which is $I$ times the area average of (6). The area average of $r^2/a^2$ over the spot is $1/2$, so this power equals your (8), and energy is conserved.

## Problem 4. A spot without a sharp edge

**Student:** The uniform disc was our choice. How much of (7) survives if I change the profile?

**Lecturer:** Find the centre potential for a general axially symmetric deposit. Then evaluate it for the Gaussian $s=I\,e^{-r^2/b^2}/(\pi b^2)$, where $I$ is the integral of $s$ over the whole plane and any part beyond the rim is not absorbed.

### Solution

**Lecturer:** Equation (2) holds for any such profile. Integrate $R_sK$ from the centre to the rim, and then integrate by parts:

$$U(0)=\frac{R_s}{2\pi}\int_0^R\frac{I_{\rm enc}(r)}{r}\,dr=\frac{R_s}{2\pi}\int_0^R\ln\frac Rr\;s(r)\,2\pi r\,dr. \tag{9}$$

The boundary terms vanish for bounded $s$, because the logarithm is zero at the rim and $I_{\rm enc}$ goes to zero at least as fast as $r^2$ at the centre.

**Student:** So the profile enters through the average of $\ln(R/r)$, weighted by the deposit. For the uniform spot that average is $\ln(R/a)+1/2$, which returns (7). For the Gaussian, $I_{\rm enc}=I(1-e^{-r^2/b^2})$, and the integral is not elementary.

**Lecturer:** Substitute $x=r^2/b^2$ and put $X=R^2/b^2$. Then

$$U(0)=U_*\int_0^X\frac{1-e^{-x}}{x}\,dx=U_*\left[\gamma+\ln X+E_1(X)\right]. \tag{10}$$

Here $\gamma=$ 0.5772 is Euler's constant, and $E_1(X)=\int_X^\infty e^{-x}\,dx/x$ is the exponential integral. Replacing $1/x$ by $1/X$ in its integrand shows that $0<E_1(X)<e^{-X}/X$.

**Student:** To compare the two profiles I need a rule that relates $b$ to $a$.

**Lecturer:** Give them the same mean square radius. That is $b^2$ for the Gaussian and $a^2/2$ for the uniform spot, so $b=a/\sqrt2$ and $X=2R^2/a^2$. Subtracting (7) from (10) leaves

$$U(0)-U_0=U_*\left[\gamma+\ln2-1+E_1(X)\right]. \tag{11}$$

The term $2\ln(R/a)$ is common to both. As $R/a$ grows, the excess of the Gaussian tends to the constant 0.270 $U_*$.

## Problem 5. A spot away from the centre

**Student:** A beam that writes a pattern has to leave the centre. Does the potential under it rise or fall?

**Lecturer:** Hold the uniform spot with its centre at a distance $d$ from the centre of the disc, with $d+a\le R$. Find the steady potential at the centre of the spot.

### Solution

**Student:** The axial symmetry is gone, so I cannot use (2).

**Lecturer:** Equation (5) is linear, so we can superpose point sources. Label points of the layer by complex numbers, and let a bar denote the complex conjugate. A unit current deposited at $z'$ produces at $z$ the potential

$$G(z,z')=\frac{R_s}{2\pi}\ln\frac{|R^2-z\bar z'|}{R\,|z-z'|}. \tag{12}$$

The factor $|z-z'|$ gives the logarithm that (4) requires around a unit source. The numerator vanishes at $z=R^2/\bar z'$, outside the disc, so its logarithm is harmonic inside and adds no source. On the rim $R^2=z\bar z$, so the numerator equals $R\,|z-z'|$ and $G=0$. Thus $G$ solves (5) for a point source.

**Student:** Now I set $z=d$ and have to average over all $z'$ in the spot. The denominator is the same average as in Problem 4: the mean of $\ln|d-z'|$ is $\ln a-1/2$. But the numerator depends on the direction.

**Lecturer:** Its logarithm is harmonic in $z'$ throughout the spot. By the mean value theorem, its average equals its value at $z'=d$, which is $\ln(R^2-d^2)$. Multiplying the average of $G$ by $I$ gives

$$U_d=U_*\left[1+2\ln\frac{R^2-d^2}{aR}\right]=U_0+2U_*\ln\left(1-\frac{d^2}{R^2}\right). \tag{13}$$

The last logarithm is negative for $d>0$. The magnitude of the potential at the centre of the spot therefore falls as the spot is placed nearer the rim, and (7) is its largest value.

## Problem 6. Reaching the steady state

**Student:** All of this assumes that the charge has had time to reach the rim. A short exposure could end before it does.

**Lecturer:** To treat that we need the stored charge. Add the premise that it follows the local potential, $q=cU$, with a constant capacitance $c$ per unit area. The layer is uncharged at $t=0$, when the central uniform spot is switched on. Show that $U_0$ bounds the centre potential, find the slowest relaxation time, and find the centre potential at early times.

### Solution

**Lecturer:** With $q=cU$, the relations (1) become a diffusion equation,

$$\frac{\partial U}{\partial t}=D\,\nabla^2U+\frac sc,\qquad D=\frac1{R_sc}. \tag{14}$$

**Student:** Could the potential overshoot before it settles?

**Lecturer:** Let $W$ be the steady potential minus $U$. It obeys (14) without the source, vanishes on the rim and starts out non-negative. By the maximum principle for the diffusion equation it stays non-negative, so $U(0,t)\le U_0$.

Separation of variables expands $W$ in the modes $J_0(j_nr/R)\exp(-j_n^2Dt/R^2)$, where $J_0$ is the Bessel function of order zero and $j_n$ is its $n$th positive zero. The first zero, $j_1=$ 2.405, gives the slowest relaxation time,

$$\tau=\frac{R_s\,c\,R^2}{j_1^2}. \tag{15}$$

**Student:** An upper bound does not tell me the potential after a short exposure.

**Lecturer:** For that, first take an unbounded sheet and call its potential $U_\infty$. A unit charge released at a point has, after a time $t'$ and at a distance $\rho$, the density

$$g(\rho,t')=\frac{e^{-\rho^2/(4Dt')}}{4\pi Dt'}.$$

The integral of $g$ over source points in the spot, seen from the centre, is $1-e^{-a^2/(4Dt')}$. Add the deposits of all ages $t'$ up to $t$ and divide by $c$:

$$U_\infty(0,t)=\frac{I}{\pi a^2c}\int_0^t\left[1-e^{-a^2/(4Dt')}\right]dt'.$$

The substitution $x=a^2/(4Dt')$ turns this into $U_*\int_u^\infty(1-e^{-x})\,dx/x^2$, with $u=a^2/(4Dt)$. Integration by parts gives

$$U_\infty(0,t)=U_*\left[\frac{1-e^{-u}}{u}+E_1(u)\right]. \tag{16}$$

**Student:** You have removed the rim, which you would not let me do in Problem 2.

**Lecturer:** At finite time we can bound the error. The difference $U_\infty-U$ obeys the source-free equation, starts from zero and equals $U_\infty$ on the rim. By the maximum principle it lies between zero and the largest rim value reached up to time $t$.

Every source point is at least $R-a$ from the rim. Put $p=(R-a)^2/(4Dt)$. For $p\ge1$, the density $g(R-a,t')$ increases with $t'$ up to $t$, so the rim value is at most $(It/c)\,g(R-a,t)=U_*e^{-p}$. Hence

$$0\le U_\infty(0,t)-U(0,t)\le U_*e^{-p},\qquad p\ge1. \tag{17}$$

## Problem 7. A weak antistatic layer

**Lecturer:** A weak antistatic layer has $R_s=$ 1.0 × 10⁹ Ω per square and absorbs a net current $I=$ 1 nA. Assume a spot radius $a=$ 10 µm and a rim radius $R=$ 50 mm. These and the further assumed values define a model system, and the results that use them belong to that model.

(a) Find the steady centre potential and the Joule heat.

(b) Find the effect of the spot's size, profile and position, with an assumed displacement $d=$ 40 mm.

(c) For an assumed limit $U_{\rm lim}=$ 0.5 V on the magnitude of the potential, find the change of $R_s$, $I$ or $a$ that meets it in the steady state.

(d) Decide whether a single exposure of assumed length 0.1 ms on the uncharged layer meets the limit. Take $c=\varepsilon_r\varepsilon_0/h$, with the vacuum permittivity $\varepsilon_0$, for a dielectric of assumed thickness $h=$ 500 nm and assumed relative permittivity $\varepsilon_r=$ 4 on a grounded plane.

### Solution

**Student:** For (a), $IR_s=$ 1 V, so the drop across the spot is $U_*=$ 79.6 mV. With $\ln(R/a)=$ 8.52, the drop from the spot to the rim is 1.36 V. Equation (7) gives $U_0=$ 1.44 V, with the centre negative, and (8) gives $P=$ 1.40 nW. My first guess, $IR_s$, was within a factor of two after all.

**Lecturer:** That is because this geometry counts as $U_0/(IR_s)=$ 1.44 squares. The spot contributes 5.54 per cent of the drop, and the annulus around it contributes the rest. For (b), use (7), (11) and (13). In (11), $X=$ 5.00 × 10⁷, so the bound $E_1(X)<e^{-X}/X$ places that term below the last digit shown.

| Case | Magnitude of the potential at the spot centre (V) |
|---|---|
| Uniform central spot | 1.44 |
| Spot radius ten times larger | 1.07 |
| Gaussian of the same mean square radius | 1.46 |
| Uniform spot displaced by $d$ | 1.27 |

**Student:** All four exceed the limit. For (c) I would still widen the spot and leave the layer alone.

**Lecturer:** Each factor of ten in radius removes $2U_*\ln10=$ 0.366 V. Solving (7) for the radius at which $U_0=U_{\rm lim}$ gives

$$a_{\rm lim}=R\exp\left[\frac12\left(1-\frac{U_{\rm lim}}{U_*}\right)\right],$$

which is 3.56 mm, or 356 times the original radius. The potential is proportional to $IR_s$, so dividing that product by $U_0/U_{\rm lim}=$ 2.87 does the same. At the given current the sheet resistance must be at most 3.48 × 10⁸ Ω per square. At the given sheet resistance the current must be at most 0.348 nA.

**Student:** For (d), $c=$ 7.08 × 10⁻⁵ F/m² and $D=$ 1.41 × 10⁻⁵ m²/s, so (15) gives $\tau=$ 30.6 s. The exposure is shorter than a thousandth of that. With $u=$ 0.0177, equation (16) gives 0.355 V. Can I trust that figure with the rim in place?

**Lecturer:** Here $p=$ 4.43 × 10⁵, so by (17) the rim changes it by less than a millionth of $U_*$. The single exposure ends at a magnitude of 0.355 V and meets the limit. If the beam stays on, the centre of the model layer approaches a potential of 1.44 V below ground, and the limit is exceeded.